**Inversion sampling of Brooks-Herring scattering**

The program tests $\cos\theta=1-2r/[1+b(1-r)]$, where $r$ is uniform on $[0,1)$, $b=4k^2/q_s^2$, $k$ is the electron wave number and $q_s$ the inverse screening length. It asserts that the sampler's cumulative distribution and the mean of $1-\cos\theta$ agree with direct angular integrals for four values of $b$ from $10^{-3}$ to $10^4$. Further assertions cover the golden-rule rates, the histogram, the rejection efficiency and the decay of direction in three dimensions. Partial-wave cross sections are also required to approach the Born results at weak coupling. For the GaAs example, $b=50.27$, and one million samples give a mean loss of 0.12012 against 0.11997 from the formula. The histogram has a chi-square of 7.06 for nine degrees of freedom, which rises to 91.8 when $b$ is made 2% too large. At the example's actual coupling, the partial-wave momentum rate is 8% above the Born value, and optical phonons remove more momentum than the donors do.

## Program and output

```python
"""Rejection-free sampling of Brooks-Herring deflection angles.

Result under test: for r uniform on [0,1),
    cos(theta) = 1 - 2 r / (1 + b (1 - r)),   b = 4 k^2 / qs^2,
has the density proportional to 1/(q^2 + qs^2)^2 per solid angle, and
    <1-cos(theta)> = 2(1+b)/b^2 [ln(1+b) - b/(1+b)].
k: electron wave number; qs: inverse screening length;
q = |k_final - k_initial|; theta: deflection angle.
The example is n-type GaAs with rough typical parameters, SI internally.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn
from scipy.stats import chi2

rng = np.random.default_rng(20240)
e, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0


def sample_cos(r, b):
    return 1 - 2*r/(1 + b*(1-r))


def log_bracket(b):
    return np.log1p(b) - b/(1+b)


def mean_loss(b):
    return 2*(1+b)/b**2*log_bracket(b)


def mean_square_loss(b):
    return 4*(1+b)*(b - 2*np.log1p(b) + b/(1+b))/b**3


def angle_integral(k, qs, lo=0.0, hi=np.pi, weight=lambda t: 1.0):
    """Integral of weight*sin(t)*qs^4/(q^2+qs^2)^2, q from vectors."""
    def integrand(t):
        q2 = (k*np.sin(t))**2 + (k*np.cos(t) - k)**2
        return weight(t)*np.sin(t)/(1 + q2/qs**2)**2
    knee = qs/k
    pts = [knee] if lo < knee < hi else None
    return quad(integrand, lo, hi, points=pts, limit=300,
                epsabs=1e-15, epsrel=1e-10)[0]


def loss(t):
    return 2*np.sin(t/2)**2


# Sampler and moments against direct angular integration
for b_test in (1e-3, 1.0, 50.0, 1e4):
    k_test = np.sqrt(b_test)/2
    norm = angle_integral(k_test, 1.0)
    for r_test in (0.01, 0.3, 0.7, 0.99):
        t_test = np.arccos(sample_cos(r_test, b_test))
        cdf = angle_integral(k_test, 1.0, 0.0, t_test)/norm
        assert abs(cdf - r_test) < 1e-7
    direct = angle_integral(k_test, 1.0, weight=loss)/norm
    assert abs(mean_loss(b_test)/direct - 1) < 1e-7
    if b_test >= 1:
        direct2 = angle_integral(k_test, 1.0,
                                 weight=lambda t: loss(t)**2)/norm
        assert abs(mean_square_loss(b_test)/direct2 - 1) < 1e-7
    if b_test == 1e-3:
        assert abs(direct - (1 - b_test/3)) < b_test**2
    if b_test == 1e4:
        assert abs(direct/(2*(np.log(b_test)-1)/b_test) - 1) < 2e-3
    assert sample_cos(0.0, b_test) == 1
    assert abs(sample_cos(1.0, b_test) + 1) < 1e-14

# Worked example: inputs
temperature = 300.0
density = 1e23
mass_ratio, kappa_static, kappa_high = 0.067, 12.9, 10.9
gap_eV, phonon_eV = 1.42, 0.036
mass = mass_ratio*m0
eps = kappa_static*eps0
kT = sc.k*temperature
energy = 1.5*kT
k = np.sqrt(2*mass*energy)/hbar
qs = np.sqrt(e**2*density/(eps*kT))
b = 4*k**2/qs**2
speed = hbar*k/mass

# Fourier transform of exp(-qs r)/r divided by 4 pi
k_nm, qs_nm = k*1e-9, qs*1e-9
for q_nm in (0.3*k_nm, 1.5*k_nm):
    radial = quad(lambda x: np.exp(-qs_nm*x)*np.sin(q_nm*x)/q_nm,
                  0, 40/qs_nm, limit=500)[0]
    assert abs(radial*(q_nm**2 + qs_nm**2) - 1) < 1e-7


def golden_rates(k_in, qs_in, dos_mass):
    """Total and momentum-loss rates by golden-rule quadrature."""
    dos_one_spin = dos_mass*k_in/(2*np.pi**2*hbar**2)
    factor = 2*np.pi/hbar*density*(e**2/eps)**2*dos_one_spin/qs_in**4
    return (factor*angle_integral(k_in, qs_in)/2,
            factor*angle_integral(k_in, qs_in, weight=loss)/2)


rate_total = density*e**4*mass*k/(np.pi*hbar**3*eps**2*qs**4*(1+b))
rate_mom = (density*e**4*mass*log_bracket(b)
            / (8*np.pi*hbar**3*eps**2*k**3))
gold_total, gold_mom = golden_rates(k, qs, mass)
assert abs(rate_total/gold_total - 1) < 1e-7
assert abs(rate_mom/gold_mom - 1) < 1e-7
mobility_scale = e/(mass*rate_mom)*1e4

# Histogram and mean
n_samples = 1_000_000
random_r = rng.random(n_samples)
cosines = sample_cos(random_r, b)
edges_deg = np.array([0, 5, 10, 15, 20, 30, 45, 60, 90, 120, 180.])
edges = np.deg2rad(edges_deg)
norm = angle_integral(k, qs)
expected = np.array([angle_integral(k, qs, lo, hi)/norm
                     for lo, hi in zip(edges[:-1], edges[1:])])


def histogram_test(cos_values):
    angles = np.arccos(np.clip(cos_values, -1, 1))
    counts = np.histogram(angles, edges)[0]
    assert counts.sum() == len(cos_values)
    target = expected*len(cos_values)
    statistic = np.sum((counts-target)**2/target)
    return counts/len(cos_values), statistic, chi2.sf(
        statistic, len(expected)-1)


observed, chi_value, p_value = histogram_test(cosines)
_, chi_wrong, p_wrong = histogram_test(sample_cos(random_r, 1.02*b))
assert p_value > 1e-4
assert p_wrong < 1e-6
sample_loss = np.mean(1-cosines)
loss_sd = np.sqrt(mean_square_loss(b) - mean_loss(b)**2)
loss_se = loss_sd/np.sqrt(n_samples)
assert abs(sample_loss - mean_loss(b)) < 5*loss_se

median_deg = np.rad2deg(np.arccos(sample_cos(0.5, b)))
back_fraction = angle_integral(k, qs, np.pi/2, np.pi)/norm
assert abs(back_fraction*(2+b) - 1) < 1e-7
back_share = (angle_integral(k, qs, np.pi/2, np.pi, loss)
              / angle_integral(k, qs, weight=loss))
assert back_share > 5*back_fraction

# Flat-envelope rejection
n_trials = 2_000_000
trial_u = rng.random(n_trials)
accepted = rng.random(n_trials) < 1/(1+b*trial_u)**2
acceptance = accepted.mean()
accept_se = np.sqrt(acceptance*(1-acceptance)/n_trials)
assert abs(acceptance - 1/(1+b)) < 5*accept_se
reject_loss = 2*trial_u[accepted]
assert abs(reject_loss.mean()-mean_loss(b)) < (
    5*loss_sd/np.sqrt(len(reject_loss)))

# Three-dimensional direction decay after one momentum relaxation time
n_walkers = 200_000
direction = np.zeros((n_walkers, 3))
direction[:, 2] = 1
collision_counts = rng.poisson(rate_total/rate_mom, n_walkers)
for step in range(collision_counts.max()):
    active = np.flatnonzero(collision_counts > step)
    old = direction[active]
    c = sample_cos(rng.random(len(active)), b)[:, None]
    # Isotropic Gaussian vectors give a uniform random azimuth.
    side = np.cross(old, rng.normal(size=old.shape))
    side /= np.linalg.norm(side, axis=1)[:, None]
    new = c*old + np.sqrt(np.maximum(0, 1-c*c))*side
    direction[active] = new/np.linalg.norm(new, axis=1)[:, None]
remaining = direction[:, 2].mean()
remaining_se = direction[:, 2].std()/np.sqrt(n_walkers)
assert abs(remaining-np.exp(-1)) < 5*remaining_se


# Partial waves for an attractive screened charge, with x = k r
def partial_wave_sections(coupling, screening, lmax=45):
    """Return k^2 times total and momentum-transfer cross sections."""
    l = np.arange(lmax+1)
    x0, x1 = 1e-3, 120.0

    def equation(x, y):
        u, du = y[:lmax+1], y[lmax+1:]
        curvature = (l*(l+1)/x**2 - 1
                     - 2*coupling*np.exp(-screening*x)/x)
        return np.concatenate((du, curvature*u))

    start = np.concatenate((np.ones(lmax+1),
                            (l+1)/x0 - coupling/(l+1)))
    solution = solve_ivp(equation, (x0, x1), start, method="DOP853",
                         rtol=1e-9, atol=1e-12, t_eval=[x1])
    assert solution.success
    u, du = np.split(solution.y[:, -1], 2)
    j, y = spherical_jn(l, x1), spherical_yn(l, x1)
    dj = j + x1*spherical_jn(l, x1, derivative=True)
    dy = y + x1*spherical_yn(l, x1, derivative=True)
    phase = np.arctan((du*x1*j-u*dj)/(du*x1*y-u*dy))
    total = 4*np.pi*np.sum((2*l+1)*np.sin(phase)**2)
    transfer = 4*np.pi*np.sum((l[:-1]+1)
                              * np.sin(phase[:-1]-phase[1:])**2)
    return np.array([total, transfer])


bohr = 4*np.pi*eps*hbar**2/(mass*e**2)
coupling = 1/(k*bohr)
screening = qs/k
born_shape = 16*np.pi/(screening**4*(1+b))*np.array([1, mean_loss(b)])
weak = 0.01
weak_average = (partial_wave_sections(weak, screening)
                + partial_wave_sections(-weak, screening))/2
# Opposite signs cancel the first correction beyond Born.
assert np.all(np.abs(weak_average/(weak**2*born_shape)-1) < 2e-3)
wave_ratio = (partial_wave_sections(coupling, screening)
              / (coupling**2*born_shape))
section = rate_total/(density*speed)
assert abs(section*k**2/(coupling**2*born_shape[0])-1) < 1e-10

# Fermi-Dirac screening
band_density = 2*(mass*kT/(2*np.pi*hbar**2))**1.5


def fermi_half(level):
    return 2/np.sqrt(np.pi)*quad(
        lambda z: 2*z*z/(1+np.exp(z*z-level)), 0, 8)[0]


level = brentq(lambda z: fermi_half(z)-density/band_density, -10, 5)
slope = 2/np.sqrt(np.pi)*quad(
    lambda z: 2*z*z/(4*np.cosh((z*z-level)/2)**2), 0, 8)[0]
difference = (fermi_half(level+1e-3)-fermi_half(level-1e-3))/2e-3
assert abs(slope/difference-1) < 1e-5
screen_ratio = slope/fermi_half(level)
fermi_mom = golden_rates(k, qs*np.sqrt(screen_ratio), mass)[1]

# Kane nonparabolicity, without the change of Bloch overlap
alpha = (1-mass_ratio)**2/(gap_eV*e)
k_kane = k*np.sqrt(1+alpha*energy)
kane_mom = golden_rates(k_kane, qs, mass*(1+2*alpha*energy))[1]

# Unscreened hydrogenic donor level: upper estimate of occupation
donor_binding = e**2/(8*np.pi*eps*bohr)
donor_occupied = 1/(1+0.5*np.exp(-donor_binding/kT-level))

# Unscreened polar optical phonons by golden-rule quadrature
phonon = phonon_eV*e
occupation = 1/np.expm1(phonon/kT)
polar = 1/kappa_high - 1/kappa_static


def phonon_rates(sign):
    """sign=+1: absorption; sign=-1: emission."""
    final_energy = energy+sign*phonon
    if final_energy <= 0:
        return np.zeros(2)
    kf = np.sqrt(2*mass*final_energy)/hbar
    number = occupation + (sign < 0)
    prefactor = (2*np.pi/hbar*e**2*phonon*polar/(2*eps0)*number
                 * mass*kf/(2*np.pi**2*hbar**2)/k**2)
    ratio = kf/k
    total = quad(lambda c: 0.5/(1+ratio**2-2*ratio*c), -1, 1)[0]
    momentum = quad(lambda c: 0.5*(1-ratio*c)
                    / (1+ratio**2-2*ratio*c), -1, 1)[0]
    return prefactor*np.array([total, momentum])


phonon_total, phonon_mom = phonon_rates(1)+phonon_rates(-1)
frohlich = (e**2/(4*np.pi*eps0*hbar)*polar
            * np.sqrt(mass/(2*phonon)))
phonon_closed = (2*frohlich*phonon/hbar*np.sqrt(phonon/energy)
                 * (occupation*np.arcsinh(np.sqrt(energy/phonon))
                    + (occupation+1)
                    * np.arcsinh(np.sqrt(energy/phonon-1))))
assert abs(phonon_total/phonon_closed-1) < 1e-7

print(f"Temperature: {temperature:.0f} K")
print(f"Donor and electron density: {density*1e-6:.2e} cm^-3")
print(f"Mass / free mass: {mass_ratio:.3f}")
print(f"Static, high-frequency permittivity: "
      f"{kappa_static:.1f}, {kappa_high:.1f}")
print(f"Gap: {gap_eV:.2f} eV; phonon: {phonon_eV*1e3:.1f} meV")
print(f"Electron energy: {energy/e*1e3:.2f} meV")
print(f"k: {k_nm:.4f} nm^-1; qs: {qs_nm:.4f} nm^-1")
print(f"Screening length: {1/qs_nm:.2f} nm")
print(f"b: {b:.3f}")
print(f"cos(theta) at r=0.5: {sample_cos(0.5,b):.5f}")
print(f"Median angle: {median_deg:.2f} degrees")
print(f"Samples: {n_samples}")
print("Angle bin (degrees): sampled fraction, integrated fraction")
for i in range(len(expected)):
    print(f"{edges_deg[i]:.0f}-{edges_deg[i+1]:.0f}: "
          f"{observed[i]:.5f}, {expected[i]:.5f}")
print(f"Chi-square: {chi_value:.2f}; degrees of freedom: "
      f"{len(expected)-1}; p: {p_value:.3f}")
print(f"Chi-square with b 2% too large: {chi_wrong:.1f}")
print(f"Mean loss, formula: {mean_loss(b):.6f}")
print(f"Mean loss, sampled: {sample_loss:.6f}")
print(f"Loss standard deviation: {loss_sd:.5f}")
print(f"Standard error of sampled mean: {loss_se:.6f}")
print(f"Events beyond 90 degrees: {100*back_fraction:.3f} %")
print(f"Their share of momentum loss: {100*back_share:.2f} %")
print(f"Rejection acceptance, sampled: {100*acceptance:.3f} %")
print(f"Rejection acceptance, formula: {100/(1+b):.3f} %")
print(f"Rejection trials per event: {1+b:.2f}")
print(f"Total impurity rate: {rate_total*1e-12:.3f} ps^-1")
print(f"Impurity momentum rate: {rate_mom*1e-12:.4f} ps^-1")
print(f"Momentum relaxation time: {1e12/rate_mom:.4f} ps")
print(f"Mean collisions in that time: {rate_total/rate_mom:.3f}")
print(f"Direction left, simulated: {remaining:.5f}")
print(f"Standard error: {remaining_se:.5f}; exp(-1): {np.exp(-1):.5f}")
print(f"Single-energy mobility scale: {mobility_scale:.0f} cm^2/Vs")
print(f"Fermi/Debye qs^2 ratio: {screen_ratio:.4f}")
print(f"Degeneracy change of momentum rate: "
      f"{100*(fermi_mom/rate_mom-1):.2f} %")
print(f"Nonparabolicity alpha*E: {alpha*energy:.4f}")
print(f"Nonparabolic change of momentum rate: "
      f"{100*(kane_mom/rate_mom-1):.2f} %")
print(f"Coulomb coupling 1/(k a): {coupling:.4f}")
print(f"Partial-wave/Born total rate: {wave_ratio[0]:.4f}")
print(f"Partial-wave/Born momentum rate: {wave_ratio[1]:.4f}")
print(f"Donor spacing N^(-1/3): {density**(-1/3)*1e9:.2f} nm")
print(f"Electron wavelength: {2*np.pi/k_nm:.2f} nm")
print(f"Impurity mean free path: {speed/rate_total*1e9:.2f} nm")
print(f"Donor Bohr radius a: {bohr*1e9:.2f} nm; "
      f"N^(1/3)a: {density**(1/3)*bohr:.3f}")
print(f"Unscreened donor binding: {donor_binding/e*1e3:.2f} meV")
print(f"Upper estimate of occupied donors: {100*donor_occupied:.1f} %")
print(f"Optical-phonon total rate: {phonon_total*1e-12:.3f} ps^-1")
print(f"Optical-phonon momentum rate: {phonon_mom*1e-12:.3f} ps^-1")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 300 K
Donor and electron density: 1.00e+17 cm^-3
Mass / free mass: 0.067
Static, high-frequency permittivity: 12.9, 10.9
Gap: 1.42 eV; phonon: 36.0 meV
Electron energy: 38.78 meV
k: 0.2611 nm^-1; qs: 0.0737 nm^-1
Screening length: 13.58 nm
b: 50.271
cos(theta) at r=0.5: 0.96174
Median angle: 15.90 degrees
Samples: 1000000
Angle bin (degrees): sampled fraction, integrated fraction
0-5: 0.08890, 0.08904
5-10: 0.19203, 0.19280
10-15: 0.18896, 0.18868
15-20: 0.14400, 0.14399
20-30: 0.17204, 0.17187
30-45: 0.11184, 0.11155
45-60: 0.04683, 0.04680
60-90: 0.03636, 0.03615
90-120: 0.01256, 0.01267
120-180: 0.00647, 0.00646
Chi-square: 7.06; degrees of freedom: 9; p: 0.631
Chi-square with b 2% too large: 91.8
Mean loss, formula: 0.119967
Mean loss, sampled: 0.120121
Loss standard deviation: 0.23586
Standard error of sampled mean: 0.000236
Events beyond 90 degrees: 1.913 %
Their share of momentum loss: 22.16 %
Rejection acceptance, sampled: 1.950 %
Rejection acceptance, formula: 1.950 %
Rejection trials per event: 51.27
Total impurity rate: 14.474 ps^-1
Impurity momentum rate: 1.7364 ps^-1
Momentum relaxation time: 0.5759 ps
Mean collisions in that time: 8.336
Direction left, simulated: 0.36739
Standard error: 0.00118; exp(-1): 0.36788
Single-energy mobility scale: 15118 cm^2/Vs
Fermi/Debye qs^2 ratio: 0.9253
Degeneracy change of momentum rate: 2.53 %
Nonparabolicity alpha*E: 0.0238
Nonparabolic change of momentum rate: 1.90 %
Coulomb coupling 1/(k a): 0.3759
Partial-wave/Born total rate: 0.9988
Partial-wave/Born momentum rate: 1.0806
Donor spacing N^(-1/3): 21.54 nm
Electron wavelength: 24.06 nm
Impurity mean free path: 31.17 nm
Donor Bohr radius a: 10.19 nm; N^(1/3)a: 0.473
Unscreened donor binding: 5.48 meV
Upper estimate of occupied donors: 38.1 %
Optical-phonon total rate: 5.018 ps^-1
Optical-phonon momentum rate: 3.302 ps^-1
ALL CHECKS PASSED
```
